# Quasi-chemical desorption rate and the splitting at half coverage

## Statement

**Conventions.** A fraction $\theta$ of equivalent sites is occupied, $0<\theta<1$, and each site has $z$ nearest neighbours. Each occupied neighbour pair adds the energy $w>0$ (repulsion). $R$ is the number of molecules desorbed per site and time. Further, $\beta=1/kT$, $\eta=e^{-\beta w}$ and $u=1-2\theta$.

**Premises.** Molecules adsorb without dissociation from an ideal gas, with sticking probability $S=S_0(1-\theta)$. The layer stays in internal equilibrium, so $R$ depends on $\theta$ and $T$ alone. Neighbours change the energy of a molecule but not its internal partition function. The low-coverage rate is $\nu\theta e^{-\beta E_0}$ with constant $\nu$ and $E_0$.

**Rate.** In the quasi-chemical approximation

$$R=\nu\theta\, e^{-E_0/kT}e^{zw/2kT}\left[\frac{(b-1+2\theta)(1-\theta)}{(b+1-2\theta)\,\theta}\right]^{z/2},\qquad b^2=1-4\theta(1-\theta)\left(1-e^{-w/kT}\right),\quad b>0.$$

**One dimension.** For $z=2$ this equals the transfer-matrix rate of the infinite chain.

**Splitting.** The desorption energy at fixed coverage, $E=-\partial\ln R/\partial\beta$, is

$$E(\theta,T)=E_0-\frac{zw}{2}\left(1-\frac{1-2\theta}{b}\right).$$

As $w\to\infty$ at fixed $T$, the difference $E-E_0$ tends to zero for $\theta<1/2$, and $E-(E_0-zw)$ tends to zero for $\theta>1/2$.

The problems below prove these statements in turn and apply them to a chain of adsorbed molecules.

## Problem 1: pair probabilities

Let $x$ be the probability that a given bond has its first site occupied and its second empty. The quasi-chemical free energy per site, apart from a term linear in $\theta$, is

$$\frac{F}{kT}=\frac z2\left[\beta w\,p_{11}+p_{11}\ln p_{11}+2x\ln x+p_{00}\ln p_{00}\right]-(z-1)\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right],$$

with $p_{11}=\theta-x$ and $p_{00}=1-\theta-x$. Find $x$ at equilibrium.

**Solution.** At fixed $\theta$, $F$ is convex in $x$, and $\partial F/\partial x=0$ gives its minimum:

$$\frac{p_{11}p_{00}}{x^2}=\eta .$$

This is the quadratic $(1-\eta)x^2-x+\theta(1-\theta)=0$. Its larger root, $(1+b)/[2(1-\eta)]$, exceeds $1/2$, whereas $x\le\min(\theta,1-\theta)\le 1/2$. The smaller root remains:

$$x=\frac{2\theta(1-\theta)}{1+b},\qquad p_{11}=\frac{\theta(b-u)}{1+b},\qquad p_{00}=\frac{(1-\theta)(b+u)}{1+b}.$$

## Problem 2: activity of the layer

Let $\varepsilon(T)$ be the free energy of a molecule on an isolated site and $\mu$ the chemical potential. Find $\lambda=e^{\beta(\mu-\varepsilon)}$.

**Solution.** The omitted linear term is $\varepsilon\theta$, so $\ln\lambda=d(F/kT)/d\theta$. Because $\partial F/\partial x=0$, the derivative can be taken at fixed $x$:

$$\ln\lambda=\frac z2\left[\beta w+\ln\frac{p_{11}}{p_{00}}\right]-(z-1)\ln\frac{\theta}{1-\theta}.$$

Inserting the pair probabilities gives

$$\lambda=\frac{\theta}{1-\theta}\left[\frac{\rho}{\eta}\right]^{z/2},\qquad \rho=\frac{(b-u)(1-\theta)}{(b+u)\,\theta}.$$

## Problem 3: desorption rate

Obtain $R$ from detailed balance.

**Solution.** In equilibrium with gas at pressure $P$, desorption balances adsorption. With $a$ the area per site and $m$ the molecular mass,

$$R=S_0(1-\theta)\,\frac{aP}{\sqrt{2\pi mkT}} .$$

For an ideal gas $P$ is a function of $T$ times $e^{\beta\mu}$. Hence $R=K_0(T)(1-\theta)\lambda$. Since $R$ depends on $\theta$ and $T$ alone, this expression also holds when the gas is removed.

For $\theta\to0$, $b-u\to2\theta\eta$ to first order and $b+u\to2$, so $\rho/\eta\to1$ and $(1-\theta)\lambda\to\theta$. The low-coverage premise then fixes $K_0=\nu e^{-\beta E_0}$, and

$$R=\nu\theta e^{-\beta E_0}\left[\rho/\eta\right]^{z/2},$$

which is the stated rate.

## Problem 4: the infinite chain

Show that for $z=2$ the activity of Problem 2 is that of the transfer matrix.

**Solution.** Giving each occupied site the weight $\lambda$ and each occupied pair the weight $\eta$, the matrix and its larger eigenvalue are

$$M=\begin{pmatrix}1&\sqrt\lambda\\ \sqrt\lambda&\lambda\eta\end{pmatrix},\qquad \Lambda=\frac{1+\lambda\eta+D}{2},\qquad D=\sqrt{(1-\lambda\eta)^2+4\lambda}.$$

The coverage of the infinite chain is $\theta=\lambda\,\partial\ln\Lambda/\partial\lambda$, which reduces to

$$1-2\theta=\frac{1-\lambda\eta}{D}.$$

With $s=(1-\lambda\eta)/\sqrt\lambda$ the right side is $s/\sqrt{s^2+4}$. It increases with $s$, and $s$ decreases with $\lambda$, so each $\theta$ belongs to one $\lambda$.

For $z=2$, Problem 2 gives $\lambda\eta=(b-u)/(b+u)$. Then $1-\lambda\eta=2u/(b+u)$. The definition of $b$ gives $b^2-u^2=\eta(1-u^2)$, so

$$D^2=\frac{4u^2+4(b^2-u^2)/\eta}{(b+u)^2}=\frac{4}{(b+u)^2}.$$

Therefore $(1-\lambda\eta)/D=u=1-2\theta$. The two activities agree, and by Problem 3 so do the rates.

## Problem 5: two desorption energies

Derive $E(\theta,T)$ and the limiting rates for strong repulsion.

**Solution.** At fixed $\theta$,

$$2b\,\frac{\partial b}{\partial\beta}=-w(b^2-u^2),\qquad \frac{\partial}{\partial b}\ln\frac{b-u}{b+u}=\frac{2u}{b^2-u^2}.$$

Their combination is $\partial\ln\rho/\partial\beta=-wu/b$. Differentiating $\ln R$ gives the stated $E$. At $\theta=1/2$ it equals $E_0-zw/2$.

For $u\ne0$ the distance of $E$ from its limit is

$$\frac{zw}{2}\left(1-\frac{|u|}{b}\right)=\frac{zw\,\eta(1-u^2)}{2b(b+|u|)}\le\frac{zw\,\eta(1-u^2)}{4u^2},$$

which vanishes as $w\to\infty$ because $we^{-\beta w}\to0$. This proves the splitting.

In the same limit $b\to|u|$. Using $b^2-u^2=4\eta\theta(1-\theta)$ in $\rho$, the rate approaches, in the sense that the ratio tends to 1,

$$R\to\nu e^{-\beta E_0}\,\theta\left(\frac{1-\theta}{1-2\theta}\right)^z\ (\theta<\tfrac12),\qquad R\to\nu e^{-\beta(E_0-zw)}\,\theta\left(\frac{2\theta-1}{\theta}\right)^z\ (\theta>\tfrac12).$$

## Problem 6: carbon monoxide along platinum step edges

Carbon monoxide occupies the step edges of a platinum contact film. Each edge is modelled as a long chain with $z=2$, and molecules leave it by desorption into vacuum. The model has the assumed parameters $E_0=$ 1.5 eV, $w=$ 0.2 eV and $\nu=$ 10¹³ s$^{-1}$. The film is heated so that $\beta$ falls linearly in time, $d\beta/dt=-\alpha$ with $\alpha=$ 0.1 eV$^{-1}$ s$^{-1}$, starting from the limit of large $\beta$. Find the peak temperatures of the two limiting laws, the upper one starting at $\theta=1$ and the lower one at $\theta=1/2$.

**Solution.** Each law has the form $-d\theta/dt=\nu e^{-\beta\mathcal E}f(\theta)$:

- upper half: $\mathcal E=E_0-2w$, $\;f=(2\theta-1)^2/\theta$;
- lower half: $\mathcal E=E_0$, $\;f=\theta(1-\theta)^2/(1-2\theta)^2$.

Separating variables, with $G(\theta)$ the integral of $1/f$ from $\theta$ to the starting coverage,

$$G(\theta)=\frac{\nu}{\alpha}\int_\beta^\infty e^{-\beta'\mathcal E}d\beta'=\frac{\nu e^{-\beta\mathcal E}}{\alpha\mathcal E}.$$

The integrals are

$$G_{\rm up}=\frac14\left[\frac1{2\theta-1}-1-\ln(2\theta-1)\right],\qquad G_{\rm low}=2-4\ln2-\ln\theta-3\ln(1-\theta)-\frac1{1-\theta}.$$

Along the trajectory the rate is thus $\alpha\mathcal E\,G(\theta)f(\theta)$. It vanishes at both ends of each half, and since $G'=-1/f$, its maximum satisfies $Gf'=1$. The peak coverage $\theta_p$ follows from this condition, and the peak temperature is

$$T_p=\frac{\mathcal E}{k\,\ln\left[\nu/(\alpha\mathcal E\,G(\theta_p))\right]}.$$

| Law | $\mathcal E$ (eV) | $\theta_p$ | $T_p$ (K) | $E(\theta_p,T_p)$ from the full rate (eV) |
|---|---|---|---|---|
| upper half | 1.10 | 0.737 | 388 | 1.101 |
| lower half | 1.5 | 0.140 | 535 | 1.499 |

At both listed points the full quasi-chemical rate agrees with the limiting law within 1 percent. In this model the upper half of the layer has its peak at the lower temperature, with an energy near $E_0-2w$, and the lower half has its peak at the higher temperature, with an energy near $E_0$.